**Surface accumulation through grain boundaries: extracting the transport product**

For a linear isotherm, the late surface signal is Γ = Γ_sat[1 − A exp(−t/τ)], and the program tests N x_b δD_b = (L d Γ_sat/τ)(ε/μ²) with μ tan μ = ε. Here L is the film thickness, d the boundary spacing, δ and D_b the boundary width and diffusivity, N the site density, x_b the entrance site fraction, and ε the ratio of boundary to surface capacity. A finite-volume network is diagonalized, and assertions compare it with the formulas for the rate and amplitude, finite surface spreading, the first-order delays and the mean over unequal boundaries. A nonlinear rate equation tests the site-blocking factor, and repeated noisy fits test how the scatter depends on the time window. For rough assumed parameters of copper in columnar TiN at 700 K, the input product is 0.0500 nm³/s. From the network's signal, which leaves out site blocking, the quasi-steady formula returns 0.0427, the lag-corrected formula 0.0494 and the full formula 0.0500 nm³/s. The output also sizes surface delay, lattice leakage, source consumption and temperature error.

## Numerical check

```python
"""Surface accumulation through grain boundaries (Hwang-Balluffi geometry).

Result under test, for a linear isotherm: the late exit-surface signal is
    Gamma = Gamma_sat * (1 - A exp(-t/tau)),
    mu tan(mu) = eps,  1/tau = D_b mu^2/L^2,
    A = 4 sin(mu)/(2 mu + sin(2 mu)),  eps = delta L/(K d),
so that N x_b delta D_b = (L d Gamma_sat/tau) * eps/mu^2.
L film thickness, d boundary spacing, delta boundary width,
D_b boundary diffusivity, D_s exit-surface diffusivity,
K = k delta_s surface capacity length, k surface/boundary ratio,
x_b site fraction at the boundary entrance, N site density.
Lengths in nm, times in s. Material parameters are rough assumptions.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, curve_fit
from scipy.special import erfc


def film_modes(L, d, delta, D_list, K, D_s=None, n=200, m=60):
    """Decay rates and amplitudes of the mean surface deficit.

    Finite-volume network per unit boundary length; boundaries in
    D_list share the width delta equally and meet one surface.
    D_s=None means a perfectly mixed surface.
    """
    nb = len(D_list)
    joint = nb * (n - 1)
    size = joint + 1 + (m if D_s is not None else 0)
    cap, surf_cap = np.zeros(size), np.zeros(size)
    G = np.zeros((size, size))

    def link(i, j, g):
        G[i, i] += g
        G[j, j] += g
        G[i, j] -= g
        G[j, i] -= g

    h = L / n
    for b, D in enumerate(D_list):
        width = delta / nb
        nodes = [b * (n - 1) + i for i in range(n - 1)] + [joint]
        G[nodes[0], nodes[0]] += width * D / h
        for i, j in zip(nodes[:-1], nodes[1:]):
            link(i, j, width * D / h)
            cap[i] += width * h
        cap[joint] += width * h / 2
    if D_s is None:
        surf_cap[joint] = K * d
    else:
        step = d / 2 / m
        for i in range(joint, joint + m):
            link(i, i + 1, 2 * K * D_s / step)
            surf_cap[i] += K * step
            surf_cap[i + 1] += K * step
    cap += surf_cap
    root = np.sqrt(cap)
    rates, V = np.linalg.eigh(G / np.outer(root, root))
    weight = surf_cap / surf_cap.sum()
    amps = ((weight / root) @ V) * (V.T @ root)
    return rates, amps


def mu_of_eps(eps):
    return brentq(lambda m: m * np.sin(m) - eps * np.cos(m),
                  1e-9, np.pi / 2, xtol=1e-14)


def amplitude(mu):
    return 4 * np.sin(mu) / (2 * mu + np.sin(2 * mu))


def full_rate(L, d, delta, D_b, K, D_s):
    """Slowest rate with finite surface diffusivity."""
    top = min(D_b * (np.pi / 2 / L)**2, D_s * (np.pi / d)**2)

    def mismatch(s):
        p, q = np.sqrt(s / D_b), np.sqrt(s / D_s)
        return (delta * D_b * p / np.tan(p * L)
                - 2 * K * D_s * q * np.tan(q * d / 2))
    return brentq(mismatch, top * 1e-9, top * (1 - 1e-9), xtol=1e-18)


# Rough assumed parameters: copper through columnar TiN
T = 700.0
L, d, delta, delta_s = 50.0, 20.0, 0.5, 0.25
D_b, D_s, D_lat = 0.1, 100.0, 1e-9
k_seg, x_b, N = 10.0, 0.01, 50.0
E_b, lattice_ratio, N_Cu = 1.0, 0.1, 85.0
K = k_seg * delta_s
eps = delta * L / (K * d)
tau0 = K * L * d / (delta * D_b)
gamma_sat = N * K * x_b
true_product = delta * D_b

# Boundary storage: eigenvalue and amplitude against the network
for e_test in (0.05, eps, 2.0):
    K_test = delta * L / (d * e_test)
    r, a = film_modes(L, d, delta, [D_b], K_test)
    mu_test = mu_of_eps(e_test)
    assert abs(r[0] * L**2 / D_b / mu_test**2 - 1) < 1e-4
    assert abs(a[0] / amplitude(mu_test) - 1) < 1e-4
    assert abs(a.sum() - 1) < 1e-8

# Finite surface spreading: full eigenvalue equation
D_slow = delta * D_b * d / (4 * K * L * 0.6)
r, a = film_modes(L, d, delta, [D_b], K, D_slow)
assert abs(r[0] / full_rate(L, d, delta, D_b, K, D_slow) - 1) < 1e-4

# First-order delays: the remainder must fall as the square
remainders = []
for z in (0.1, 0.05):
    K_z = delta * L / (d * z)
    D_z = delta * D_b * d / (4 * K_z * L * z)
    r, a = film_modes(L, d, delta, [D_b], K_z, D_z)
    tau_z = K_z * L * d / (delta * D_b)
    first = tau_z + L**2 / (3 * D_b) + d**2 / (12 * D_z)
    remainders.append((1 / r[0] - first) / tau_z)
assert 3.4 < remainders[0] / remainders[1] < 4.6

# Unequal boundaries: rate and lag return the arithmetic mean
K_big = delta * L / (d * 0.05)
r, a = film_modes(L, d, delta, [0.2 * D_b, 1.8 * D_b], K_big)
tau_big = K_big * L * d / (delta * D_b)
assert abs(1 / r[0] / (tau_big * (1 + 0.05 / 3)) - 1) < 1e-3
assert abs(np.log(a[0]) / r[0] / (L**2 / (6 * D_b)) - 1) < 0.05


# Site blocking: apparent product from a nonlinear rate equation
def blocking_bias(k):
    g = delta * D_b / (L * d)
    theta_sat = k * x_b / (1 + (k - 1) * x_b)

    def rate(t, y):
        x_exit = y / (k - (k - 1) * y)
        return g * (x_b - x_exit) / delta_s
    times = np.array([4.0, 6.0]) * k * delta_s / g
    sol = solve_ivp(rate, (0, times[1]), [0.0], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-14)
    gap = theta_sat - sol.y[0]
    tau_late = (times[1] - times[0]) / np.log(gap[0] / gap[1])
    return delta_s * theta_sat / x_b / tau_late / g


for k_test in (k_seg, 50.0):
    assert abs(blocking_bias(k_test) / (1 + (k_test - 1) * x_b) - 1) < 3e-3
bias_block = blocking_bias(k_seg)

# Extraction from the noise-free signal of the full network
rates, amps = film_modes(L, d, delta, [D_b], K, D_s)
tau, A = 1 / rates[0], amps[0]
lag = tau * np.log(A)
perm_naive = L * d * gamma_sat / tau
perm_lag = L * d * gamma_sat / (tau - 2 * lag)
mu = brentq(lambda m: amplitude(m) - A, 1e-4, 1.5)
eps_found = mu * np.tan(mu)
perm_full = perm_naive * eps_found / mu**2
D_found = L**2 / (mu**2 * tau)
P_naive, P_lag, P_full = (p / (N * x_b)
                          for p in (perm_naive, perm_lag, perm_full))
assert abs(P_full / true_product - 1) < 5e-3
assert abs(D_found / D_b - 1) < 1e-2
assert abs(P_lag - true_product) < 0.2 * abs(P_naive - true_product)

# Noisy data: three-parameter fits over a long and a short window
rng = np.random.default_rng(7)


def signal(t):
    return gamma_sat * (1 - np.exp(-np.outer(t, rates)) @ amps)


def model(u, g, amp, width):
    return g * (1 - amp * np.exp(-u / width))


def noisy_fits(end, repeats=300):
    u = np.linspace(0.2, end, 40)
    clean = signal(u * tau)
    out = []
    for _ in range(repeats):
        y = clean + 0.01 * gamma_sat * rng.standard_normal(u.size)
        (g, amp, width), _ = curve_fit(model, u, y, maxfev=5000,
                                       p0=(gamma_sat, A, 1.0))
        t_fit = width * tau
        p0 = L * d * g / t_fit / (N * x_b)
        out.append((t_fit, p0, p0 / (1 - 2 * np.log(amp))))
    out = np.array(out)
    return out.mean(axis=0), out.std(axis=0) / out.mean(axis=0)


mean_long, sd_long = noisy_fits(5.0)
mean_short, sd_short = noisy_fits(1.5)
assert abs(mean_long[2] / true_product - 1) < 0.03  # first-order formula
assert sd_short[1] > 1.5 * sd_long[1]
assert sd_short[1] < sd_short[0]

# Sizes of neglected effects
D_s_limit = d**2 / (12 * 0.01 * tau0)
r_lim, _ = film_modes(L, d, delta, [D_b], K, D_s_limit)
r_mix, _ = film_modes(L, d, delta, [D_b], K)
shift = (1 / r_lim[0] - 1 / r_mix[0]) / tau0
assert 0.007 < shift < 0.012
r_un, a_un = film_modes(L, d, delta, [0.5 * D_b, 1.5 * D_b], K)
P_uneven = K * L * d * r_un[0] / (1 - 2 * np.log(a_un[0]))
t_end = 5 * tau
depth = np.sqrt(D_lat * t_end)
uptake = 2 * depth / np.sqrt(np.pi)
check = 2 * depth * quad(erfc, 0, np.inf)[0]
assert abs(check / uptake - 1) < 1e-7
leak = lattice_ratio * uptake * (2 * L / d + 1) / K
source_loss = (gamma_sat + N * x_b * delta * L / d) / N_Cu
heat = np.exp(E_b * q_e / k_B * (1 / T - 1 / (T + 5))) - 1

print("Rough assumed inputs, copper through columnar TiN")
print(f"temperature = {T:.0f} K")
print(f"thickness L = {L:.0f} nm; boundary spacing d = {d:.0f} nm")
print(f"boundary width = {delta} nm; surface layer = {delta_s} nm")
print(f"D_b = {D_b} nm^2/s; D_s = {D_s:.0f} nm^2/s")
print(f"lattice diffusivity = {D_lat:.0e} nm^2/s")
print(f"k = {k_seg:.0f}; x_b = {x_b}; N = {N:.0f} nm^-3")
print(f"lattice/boundary solubility ratio = {lattice_ratio}")
print(f"activation energy of D_b = {E_b} eV")
print("Derived scales and signal")
print(f"surface capacity K = {K:.2f} nm; storage ratio eps = {eps:.3f}")
print(f"saturation = {gamma_sat:.3f} atoms/nm^2")
print(f"quasi-steady tau0 = {tau0:.0f} s")
print(f"actual tau = {tau:.0f} s = {tau/3600:.2f} h")
print(f"amplitude A = {A:.5f}; mu = {mu:.5f}")
print(f"lag tau ln A = {lag:.0f} s; L^2/(6 D_b) = {L**2/(6*D_b):.0f} s")
print(f"second mode: amplitude {amps[1]:.4f}, time {1/rates[1]:.0f} s")
print("Extraction")
print(f"eps from A = {eps_found:.4f}; eps/mu^2 = {eps_found/mu**2:.4f}")
print(f"N x_b delta D_b, full formula = {perm_full:.5f} atoms/s")
print(f"delta D_b, input = {true_product:.5f} nm^3/s")
print(f"delta D_b, quasi-steady = {P_naive:.5f} nm^3/s")
print(f"delta D_b, lag-corrected = {P_lag:.5f} nm^3/s")
print(f"delta D_b, full formula = {P_full:.5f} nm^3/s")
print(f"the same, full formula = {P_full*1e-21:.3e} cm^3/s")
print(f"D_b from tau and A = {D_found:.5f} nm^2/s")
print("Noise of 1% of saturation, 40 points, 300 repeats")
for name, mean, sd in (("0.2-5.0 tau", mean_long, sd_long),
                       ("0.2-1.5 tau", mean_short, sd_short)):
    print(f"window {name}: scatter of tau = {100*sd[0]:.1f} %")
    print(f"  scatter of quasi-steady product = {100*sd[1]:.1f} %")
    print(f"  scatter of lag-corrected product = {100*sd[2]:.1f} %")
    print(f"  mean lag-corrected product = {mean[2]:.4f} nm^3/s")
print("Neglected effects")
print(f"surface delay d^2/(12 D_s) = {d**2/(12*D_s):.2f} s")
print(f"D_s for a delay of 1% of tau0 = {D_s_limit:.3f} nm^2/s")
print(f"  network shift at that D_s = {100*shift:.2f} % of tau0")
print(f"half D_b x0.5, half x1.5: product = {P_uneven:.5f} nm^3/s")
print(f"site blocking (late, no storage): apparent/true = {bias_block:.3f}")
print(f"lattice depth after 5 tau = {depth:.4f} nm")
print(f"lattice uptake/surface content = {100*leak:.2f} %")
print(f"copper source consumed = {source_loss:.4f} nm")
print(f"change of D_b for +5 K = {100*heat:.1f} %")
print("all good")
```

Running it gives:

```
Rough assumed inputs, copper through columnar TiN
temperature = 700 K
thickness L = 50 nm; boundary spacing d = 20 nm
boundary width = 0.5 nm; surface layer = 0.25 nm
D_b = 0.1 nm^2/s; D_s = 100 nm^2/s
lattice diffusivity = 1e-09 nm^2/s
k = 10; x_b = 0.01; N = 50 nm^-3
lattice/boundary solubility ratio = 0.1
activation energy of D_b = 1.0 eV
Derived scales and signal
surface capacity K = 2.50 nm; storage ratio eps = 0.500
saturation = 1.250 atoms/nm^2
quasi-steady tau0 = 50000 s
actual tau = 58581 s = 16.27 h
amplitude A = 1.07013; mu = 0.65327
lag tau ln A = 3970 s; L^2/(6 D_b) = 4167 s
second mode: amplitude -0.0873, time 2307 s
Extraction
eps from A = 0.5000; eps/mu^2 = 1.1716
N x_b delta D_b, full formula = 0.02500 atoms/s
delta D_b, input = 0.05000 nm^3/s
delta D_b, quasi-steady = 0.04268 nm^3/s
delta D_b, lag-corrected = 0.04937 nm^3/s
delta D_b, full formula = 0.05000 nm^3/s
the same, full formula = 5.000e-23 cm^3/s
D_b from tau and A = 0.10000 nm^2/s
Noise of 1% of saturation, 40 points, 300 repeats
window 0.2-5.0 tau: scatter of tau = 1.7 %
  scatter of quasi-steady product = 1.5 %
  scatter of lag-corrected product = 3.5 %
  mean lag-corrected product = 0.0493 nm^3/s
window 0.2-1.5 tau: scatter of tau = 4.9 %
  scatter of quasi-steady product = 2.7 %
  scatter of lag-corrected product = 5.3 %
  mean lag-corrected product = 0.0494 nm^3/s
Neglected effects
surface delay d^2/(12 D_s) = 0.33 s
D_s for a delay of 1% of tau0 = 0.067 nm^2/s
  network shift at that D_s = 0.85 % of tau0
half D_b x0.5, half x1.5: product = 0.04922 nm^3/s
site blocking (late, no storage): apparent/true = 1.090
lattice depth after 5 tau = 0.0171 nm
lattice uptake/surface content = 0.46 %
copper source consumed = 0.0221 nm
change of D_b for +5 K = 12.5 %
all good
```
